# Median distance from solid to pore surface for overlapping spherical pores

**Setting.** A porous dielectric is modelled as a solid containing spherical pores of equal radius $R$. The pore centres are placed independently and uniformly, with mean number density $\rho$, in a region so large that its boundaries do not matter. Pores may overlap freely. The porosity $\phi$ is the volume fraction covered by at least one pore. A pore surface is a boundary between pore and solid; the parts of a sphere buried inside other pores do not count. For a point chosen uniformly in the solid, $D$ denotes the straight-line distance to the nearest pore surface.

Numerical values: $R=1.0$ nm and $\phi=0.30$.

## Part (a)

**Question.** Find the probability that a given region of volume $v$ contains no pore centre. Use it to relate $\rho$ to $\phi$, and evaluate $\rho$.

**Answer.** Put $N$ centres in a large volume $V$, with $N/V=\rho$. One centre misses the region with probability $1-v/V$. The centres are independent, so all of them miss it with probability $(1-v/V)^N$. Its logarithm is

$$
N\ln\left(1-\frac vV\right)=-\frac{Nv}{V}-\frac{Nv^2}{2V^2}-\dots
=-\rho v-\frac{\rho v^2}{2V}-\dots
$$

As $V\to\infty$ at fixed $\rho$ and $v$, only the first term survives:

$$
P(\text{no centre in } v)=e^{-\rho v}.
$$

A point lies in the solid when no centre is within $R$ of it. The region that must be empty is a ball of volume $4\pi R^3/3$. Since the structure is statistically uniform, the probability that a point is solid equals the solid volume fraction:

$$
1-\phi=e^{-\eta},\qquad \eta=\frac{4\pi}{3}\rho R^3,
\qquad\text{so}\qquad \eta=-\ln(1-\phi).
$$

Here $\eta$ is the total volume of all pores per unit volume, with overlaps counted repeatedly. It therefore exceeds $\phi$. For the given values,

$$
\eta=-\ln 0.70=0.356675,\qquad
\rho=\frac{0.356675}{4.1888\ \text{nm}^3}=0.08515\ \text{nm}^{-3}.
$$

## Part (b)

**Question.** A solid point $x$ has its nearest pore centre at distance $r$. Show that $D=r-R$, even though parts of the spheres are buried. Then find $P(D>d\mid\text{solid})$ for $d\ge 0$.

**Answer.** First, no pore surface is closer than $r-R$. Any surface point $q$ lies on some sphere, with centre $c_j$ say, and the triangle inequality gives

$$
|x-q|\ge |x-c_j|-|q-c_j|=|x-c_j|-R\ge r-R .
$$

Second, this distance is attained. Let $p$ be the point where the line from $x$ to its nearest centre meets that centre's sphere, so $|x-p|=r-R$. If $p$ were inside another pore with centre $c_j$, then $|p-c_j|<R$ and

$$
|x-c_j|\le |x-p|+|p-c_j|<(r-R)+R=r .
$$

That would make $c_j$ nearer than the nearest centre, a contradiction. The same argument as in the first step shows that the points between $x$ and $p$ lie in no pore. Hence $p$ separates solid from pore and is a true surface point, and $D=r-R$.

The event $D>d$ therefore means that no centre lies within $R+d$ of $x$. This already implies that $x$ is solid, so the joint probability of "solid" and "$D>d$" is the probability that the larger ball is empty. Dividing by the probability of being solid gives

$$
P(D>d\mid\text{solid})
=\frac{\exp\left[-\frac{4\pi}{3}\rho(R+d)^3\right]}{\exp\left[-\frac{4\pi}{3}\rho R^3\right]}
=\exp\left\{-\eta\left[\left(1+\frac dR\right)^3-1\right]\right\}.
$$

The exponent is $-\rho$ times the volume of the shell between radii $R$ and $R+d$. Knowing that $x$ is solid already guarantees that the inner ball is empty; only the shell remains to be tested.

## Part (c)

**Question.** Derive the median of $D$ and show that it is 0.433 nm. Discuss the limits of low and high porosity.

**Answer.** The probability in part (b) falls continuously and strictly from 1 at $d=0$ towards 0, so it equals one half at a single distance $d_{1/2}$. Taking logarithms there,

$$
\eta\left[\left(1+\frac{d_{1/2}}R\right)^3-1\right]=\ln2 .
$$

Divide by $\eta$, add 1, take the cube root and subtract 1:

$$
d_{1/2}=R\left[\left(1+\frac{\ln2}{-\ln(1-\phi)}\right)^{1/3}-1\right].
$$

With the numbers,

$$
\frac{\ln2}{\eta}=\frac{0.693147}{0.356675}=1.94336,\qquad
\left(1+\frac{d_{1/2}}R\right)^3=2.94336,
$$

$$
1+\frac{d_{1/2}}R=1.4331,\qquad d_{1/2}=0.433\ \text{nm}.
$$

Half of the solid volume lies within 0.433 nm of a pore surface. In a simulation of 16 periodic boxes of side 40 nm, with 40,000 sampled points in each, the fraction of solid points beyond this distance was $0.4969\pm0.0017$. This is 1.8 standard errors below one half.

At low porosity $\eta$ is small and $\ln2/\eta$ is large. To leading order both terms 1 in the median formula can be dropped:

$$
d_{1/2}\simeq R\left(\frac{\ln2}{\eta}\right)^{1/3}
=\left(\frac{3\ln2}{4\pi\rho}\right)^{1/3}.
$$

The radius has cancelled: for very sparse pores the spacing of centres sets the distance. The next term is $-R$, so this limit is approached slowly. At 1 percent porosity the leading term is still 31 percent too large. At high porosity $\eta$ is large, and $(1+\epsilon)^{1/3}\simeq1+\epsilon/3$ with $\epsilon=\ln2/\eta$ gives

$$
d_{1/2}\simeq\frac{R\ln2}{3\eta}.
$$

The example lies in neither limit, since $\ln2/\eta$ is about 2. At fixed $R=1$ nm, the full formula gives 0.505 nm at 25 percent porosity and 0.377 nm at 35 percent. At fixed porosity, the median is proportional to $R$.

## Part (d)

**Question.** Suppose instead that points are chosen in the whole material, with distance zero assigned to points inside pores. What is the median now?

**Answer.** There is no division by the solid fraction. For $d\ge0$ the probability of exceeding $d$ is $\exp[-\eta(1+d/R)^3]$. Setting it to one half gives

$$
\left(1+\frac dR\right)^3=\frac{\ln2}{\eta}=1.94336,
\qquad d=0.248\ \text{nm}.
$$

This solution requires $\ln2\ge\eta$, that is $\phi\le1/2$. At higher porosity more than half of all points are in pores and the median is zero. The difference between 0.248 nm and 0.433 nm comes entirely from the choice of reference volume, which must be stated with any such median.

## Part (e)

**Question.** Let the pore radii $a$ vary independently of position, with mean $\langle a\rangle=1$ nm and a lognormal number distribution of relative standard deviation $c=0.30$. Keep the porosity at 0.30. Find the new median.

**Answer.** Let $\rho'$ be the new density of centres. Pores in each narrow range of radii form an independent random set, so their emptiness probabilities multiply and their exponents add. A point is farther than $d$ from every pore when no pore of radius $a$ has its centre within $a+d$. The geometric argument of part (b) still holds, with the nearest centre replaced by the sphere for which $|x-c_j|-a_j$ is smallest. Thus

$$
P(D>d\mid\text{solid})=\exp\left[-\frac{4\pi}{3}\rho'\left\langle(a+d)^3-a^3\right\rangle\right].
$$

The fixed porosity requires $\frac{4\pi}{3}\rho'\langle a^3\rangle=\eta$, with the same $\eta$ as before. Eliminating $\rho'$, expanding the cube and setting the exponent to $-\ln2$ gives

$$
3\langle a^2\rangle d+3\langle a\rangle d^2+d^3=\langle a^3\rangle\frac{\ln2}{\eta}.
$$

If $\ln a$ has mean $\mu$ and variance $\sigma^2$, then $\langle a^n\rangle=e^{n\mu+n^2\sigma^2/2}=\langle a\rangle^n e^{n(n-1)\sigma^2/2}$. The case $n=2$ identifies $e^{\sigma^2}=1+c^2$. Hence

$$
\langle a^2\rangle=1.0900\ \text{nm}^2,\qquad
\langle a^3\rangle=(1.09)^3\ \text{nm}^3=1.2950\ \text{nm}^3 .
$$

With $d$ in nm, the equation becomes

$$
3.270\,d+3d^2+d^3=1.2950\times1.94336=2.517,
$$

whose positive root is $d=0.501$ nm. The left side increases with $d$ for $d>0$, so there is no other positive root. The median is 16 percent larger than for equal radii. The reason can be read from the equation divided by $\langle a^3\rangle$: the coefficients of $d$, $d^2$ and $d^3$ are then 2.53, 2.32 and 0.77, against 3, 3 and 1 for equal radii of 1 nm. Each is smaller, so a larger $d$ is needed to reach the same right-hand side. Physically, two effects add. The large pores take up much of the fixed pore volume, so the density of centres falls by a factor of 1.295. Equal pores with this lower density and the same porosity would have radius 1.09 nm and median $1.09\times0.433=0.472$ nm, which accounts for a little over half of the rise. The rest comes from the radii being unequal.

## Part (f)

**Question.** The parameters are meant to resemble a porous organosilicate low-k film 100 nm thick. Judge how far the value 0.433 nm can be trusted for such a film.

**Answer.** A pore radius near 1 nm and a porosity near 30 percent are rough typical values for this class of film. Actual values depend on the process. The assumptions of equal radii and free overlap can be tested by changing them one at a time. Part (e) shows that a 30 percent spread of radii raises the median by 16 percent at fixed porosity and fixed mean radius. The choice of mean matters: equal pores of radius $\langle a^3\rangle/\langle a^2\rangle=1.188$ nm would have a median of 0.515 nm, slightly above the 0.501 nm found with the spread.

Forbidding overlap lowers the median in the random arrangement simulated below. Every sphere surface is then exposed, and the surface area per unit solid volume is $3\phi/[R(1-\phi)]=1.29\ \text{nm}^{-1}$. For overlapping pores, note that the solid within a very small distance $d$ of the surface has a volume of about $d$ times the surface area. The area per unit solid volume is therefore minus the slope of the probability in part (b) at $d=0$, which is $3\eta/R=1.07\ \text{nm}^{-1}$. More of the solid therefore lies very close to a surface when overlap is forbidden. This argument covers small distances; the median itself was simulated. Equal pores were added one at a time at random positions, and any that overlapped an earlier pore were rejected. At a porosity of 0.2996 the median was about 0.33 nm, roughly 24 percent below the overlapping value. Other non-overlapping arrangements give other numbers. If the pores are clustered, large pore-free regions remain, and the median can exceed the overlapping value.

The film faces affect only a small share of the points. The ball of radius $R+d_{1/2}=1.433$ nm used in the derivation is cut by a face only for points within that distance of it. These points occupy $2\times1.433/100=2.9$ percent of the thickness.

Finally, the median is only about 2.7 times a rough Si–O bond length of 0.16 nm. A smooth, sharp pore surface is an idealisation on that scale. The third decimal belongs to the geometrical model. At a mean radius of 1 nm and a porosity of 30 percent, the cases computed here lie between about 0.33 and 0.50 nm, which is not a rigorous bound. Uncertainty in radius or porosity widens the range: for equal overlapping pores the median is 0.65 nm at $R=1.5$ nm and $\phi=0.30$, and 0.60 nm at $R=1$ nm and $\phi=0.20$. An estimate for a particular film therefore needs its own radius and porosity. Further values are listed in the numerical output.

## Values computed for the example and the checks

```
pore radius R = 1.0 nm
porosity phi = 0.30
eta = -ln(1-phi) = 0.356675
volume of one pore = 4.1888 nm^3
density of pore centres rho = 0.08515 nm^-3
ln 2 = 0.693147
ln 2 / eta = 1.94336
(1 + d_half/R)^3 = 2.94336
1 + d_half/R = 1.43311
median distance d_half = 0.4331 nm
simulated median = 0.4303 nm
simulated solid fraction = 0.6985 +/- 0.0012
beyond 0.200 nm: formula 0.7713, simulated 0.7694 +/- 0.0012
beyond 0.433 nm: formula 0.5000, simulated 0.4969 +/- 0.0017
beyond 0.800 nm: formula 0.1784, simulated 0.1757 +/- 0.0011
median over all points, formula = 0.2479 nm
median over all points, simulated = 0.2448 nm
exposed share of sphere surface, one box = 0.716
mean excess of sampled-surface distance = 0.0015 nm
median at porosity 0.25 = 0.505 nm
median at porosity 0.35 = 0.377 nm
relative spread of radii (lognormal) = 0.30
mean square radius = 1.0900 nm^2
mean cube radius = 1.2950 nm^3
median with spread of radii = 0.501 nm
change due to spread = 15.7 percent
simulated fraction beyond that median = 0.498 +/- 0.003
non-overlapping pores: porosity = 0.2996
non-overlapping pores: simulated median = 0.330 nm
change without overlap = -24 percent
non-overlapping pores: fraction beyond d_half = 0.347 +/- 0.003
film thickness = 100 nm
share of thickness within R + d_half of a face = 2.9 percent
rough Si-O bond length = 0.16 nm
d_half / bond length = 2.7
```
